TWO- AND THREE-MAGNON RELAXATION OF A PROTON IN A MODEL ANTIFERROMAGNET

LECTURER: Here is the problem. A proton (1H, I = 1/2) sits beside one copper spin in a model of the antiferromagnet CuCl₂·2H₂O. The model has spins S = 1/2 on a simple cubic lattice, exchange J > 0 with z = 6 nearest neighbours, and uniaxial anisotropy along the sublattice axis z.

Given:
  temperatures T = 1 K and 0.2 K
  angle θ = 60° between the total static field at the proton and z
  proton resonance frequency f = 10 MHz

Assumed parameters of the model:
  exchange energy E_x = 6JS, with E_x/k_B = 15 K
  magnon gap Δ, with Δ/k_B = 1 K
  isotropic coupling A I·S to the one neighbouring spin, with A/h = 5 MHz

Find (a) the two-magnon rate 1/T₁ at both temperatures, (b) the three-magnon rate at 1 K, and (c) the rate at 1 K when θ = 0. Find the temperature laws as well.

STUDENT: Those are assumed numbers. Will the answer be a property of the crystal?

LECTURER: It will be a property of the model. Its premises are free magnons in thermal equilibrium, no applied field in their energies, and first order in A. Amplitudes that combine the coupling with magnon-magnon interactions are outside it, so part (b) gives the direct coupling's share of three-magnon relaxation. I write τ = k_B T, and I and S are dimensionless.

STUDENT: Why not let the proton emit one magnon and be done?

LECTURER: Energy conservation. The proton offers hf, and hf/Δ = 4.80 × 10⁻⁴. No magnon has an energy below Δ, so the direct process is forbidden. Processes that scatter magnons remain, and in them I set hf to zero.

STUDENT: Then start with the rate. Where does the angle enter?

LECTURER: Let the proton's axis be z′ = z cosθ + x sinθ. The electron spin components perpendicular to it are

  V_x = S_x cosθ − S_z sinθ,  V_y = S_y.

They flip the proton through A(I_x′ V_x + I_y V_y). For I = 1/2, 1/T₁ is the sum of the upward and downward flip rates. The squared matrix element of I_x′ is 1/4, and the golden rule supplies 2π/ħ, so

  1/T₁ = (πA²/ħ) Σ p_i (|⟨f|V_x|i⟩|² + |⟨f|V_y|i⟩|²) δ(E_f − E_i).

Here i and f are magnon states, p_i is the thermal weight of i, and the sum runs over both. The fluctuation of S_z therefore enters with sin²θ.

STUDENT: And S_z contains two magnon operators?

LECTURER: Yes. On the up sublattice the Holstein–Primakoff form is S_z = S − a†a, and S₊ = √(2S − a†a) a. With b for the down sublattice, the quadratic Hamiltonian is

  H = Σ_k [E_m(a†_k a_k + b†_k b_k) + E_x γ_k(a_k b_−k + h.c.)],

where γ_k = (cos k_x d + cos k_y d + cos k_z d)/3, d is the lattice constant, and E_m is E_x plus the anisotropy energy. It is diagonalised by

  a_k = u α_k − v β†_−k,  b_−k = u β_−k − v α†_k,
  u² − v² = 1,  u² + v² = E_m/E,  E² = E_m² − E_x² γ_k².

At k = 0 this gives Δ² = E_m² − E_x². At small k, γ_k² = 1 − k²d²/3, so E² = Δ² + D²k² with D = E_x d/√3.

STUDENT: You are using small k before showing that you may.

LECTURER: It is the leading order in τ/E_x at fixed Δ/τ. Here τ/E_x = 0.0667 at the higher temperature. To the same order u² = v² = E_m/(2E), and the upper limit of energy integrals moves to infinity.

Each sublattice site occupies the volume 2d³. Per branch and sublattice site, the density of states is

  ρ(E) = 2d³ · E√(E² − Δ²)/(2π²D³).

What the nucleus sees is ρ weighted by u²:

  g(E) = ρ(E) E_m/(2E) = G√(E² − Δ²),  G = 3√3 E_m/(2π²E_x³).

The lattice constant has cancelled. G has the unit 1/energy², and g has the unit 1/energy.

STUDENT: There are two branches, and a contains both α and β†. Won't the bookkeeping explode?

LECTURER: One function handles it. Let F(E) be the spectrum of the local operator a, with E the energy given to the magnons. For E > 0 it creates a β magnon, with weight g(n + 1). For E < 0 it absorbs an α magnon, with weight g n, where n = 1/(exp(|E|/τ) − 1). The operator a† has the same F with α and β exchanged. Both cases fit into

  F(E) = g(|E|) exp(E/2τ)/[2 sinh(|E|/2τ)],  F = 0 for |E| < Δ.

STUDENT: So a†a is a product, and the energies must add to zero?

LECTURER: Exactly that. Wick's theorem pairs a† with a and a with a† at the two times. The fluctuation of a†a then has the zero-energy spectrum ∫F(E)F(−E)dE over all E, and the exponentials cancel:

  ∫F(E)F(−E)dE = 2∫_Δ^∞ g² n(n + 1) dE.

This is the Raman process: one magnon in, one magnon out, on either branch. With x = E/τ and x₀ = Δ/τ,

  (1/T₁)₂ = (2πA² sin²θ/ħ) G² τ³ J₂(x₀),
  J₂(x₀) = ∫_x₀^∞ (x² − x₀²) n(n + 1) dx.

Since n(n + 1) = −dn/dx, integration by parts gives

  J₂(x₀) = 2∫_x₀^∞ x n dx = 2[Li₂(e^(−x₀)) − x₀ ln(1 − e^(−x₀))],

where Li₂(y) = Σ yᵐ/m², summed from m = 1.

STUDENT: I was promised temperature laws, not a dilogarithm.

LECTURER: Take the two ends. For τ ≫ Δ, with τ ≪ E_x still in force, J₂ → π²/3 and the rate goes as T³. For τ ≪ Δ, replace n(n + 1) by e^(−x):

  J₂ → 2(x₀ + 1)e^(−x₀).

The leading part is 2x₀e^(−x₀), so the rate goes as T² exp(−Δ/τ).

STUDENT: Numbers, please, with units.

LECTURER: At T = 1 K:

  τ = 1.38 × 10⁻²³ J
  A = 3.31 × 10⁻²⁷ J
  A²/(ħτ) = 7540 s⁻¹
  Gτ² = 0.00117
  x₀ = 1, J₂ = 1.73

Grouping the factors shows the units:

  (1/T₁)₂ = 2π sin²θ · [A²/(ħτ)] · (Gτ²)² · J₂ = 0.0847 s⁻¹.

That alone would give T₁ = 11.8 s.

At T = 0.2 K, x₀ = 5 and J₂ = 0.0811. The same formula gives

  (1/T₁)₂ = 3.17 × 10⁻⁵ s⁻¹,  T₁ = 3.16 × 10⁴ s.

STUDENT: Could I have used the T² exp(−Δ/τ) term there?

LECTURER: It gives 83.1 percent of the full J₂ at that temperature. Keep the full function for the answer.

STUDENT: Now three magnons. S_z has no cubic term, so where do they come from?

LECTURER: From S_x and S_y. To first order in 1/S, which is a further premise here,

  S₊ = √(2S)[1 − a†a/(4S)]a.

The cubic part is −a†aa/(2√(2S)), whose squared prefactor is 1/(8S). Wick's theorem now finds two equal pairings, because there are two operators a. The zero-energy spectrum of the cubic part is

  K = (2/8S)∫∫F(E₁)F(E₂)F(−E₁ − E₂)dE₁dE₂.

Pairings within one a†aa leave a single magnon, which the gap forbids.

STUDENT: The signs of E₁ and E₂ vary. Are you going to count all the cases?

LECTURER: The exponentials cancel again, which leaves a product of three factors, the same even function taken at E₁, E₂ and E₁ + E₂. The lines E₁ = 0, E₂ = 0 and E₁ + E₂ = 0 cut the plane into six sectors with equal integrals. So

  K = (3/2S) G³τ⁵ J₃(x₀),

  J₃(x₀) = ∫_x₀^∞∫_x₀^∞ √(x² − x₀²) √(y² − x₀²) √((x + y)² − x₀²) / [8 sinh(x/2) sinh(y/2) sinh((x + y)/2)] dx dy.

Each sector describes two magnons merging into one or one splitting into two.

STUDENT: And the angle? It can't be sin²θ again.

LECTURER: It isn't. Rotation symmetry about z gives S_x and S_y the spectrum K/2 each. V_x carries cosθ S_x and V_y carries S_y, so the factor is (1 + cos²θ)/2:

  (1/T₁)₃ = [3πA²/(4Sħ)](1 + cos²θ) G³τ⁵ J₃(x₀).

Two- and three-magnon amplitudes do not interfere, since one changes the magnon number by an even amount and the other by an odd amount. Their rates add.

STUDENT: T⁵ needs J₃ to approach a finite constant when the gap is small. Show me.

LECTURER: At x₀ = 0 the plane integral is a double convolution of x/[2 sinh(x/2)]. The Fourier transform of that function is π²/cosh²(πt). Hence

  6J₃(0) = (1/2π)∫π⁶/cosh⁶(πt) dt = 8π⁴/15,

with t running over the whole line. So J₃(0) = 4π⁴/45, which is finite, and (1/T₁)₃ goes as T⁵ for Δ ≪ τ ≪ E_x.

STUDENT: What about our 1 K? The gap isn't small there.

LECTURER: Then integrate with the gap: J₃ = 2.43. In grouped form, with S = 1/2,

  (1/T₁)₃ = [3π/(4S)](1 + cos²θ) · [A²/(ħτ)] · (Gτ²)³ · J₃ = 1.74 × 10⁻⁴ s⁻¹.

Its ratio to the two-magnon rate is 0.00205. The sum of both rates is 0.0849 s⁻¹, so T₁ = 11.8 s.

STUDENT: The ratio is below one. Why carry the second process at all?

LECTURER: Because of part (c). At θ = 0, sin²θ removes the Raman rate, while 1 + cos²θ reaches 2. What remains at 1 K is

  1/T₁ = 2.78 × 10⁻⁴ s⁻¹,  T₁ = 3600 s.

STUDENT: So turning the static field onto the sublattice axis tells the processes apart?

LECTURER: In this model, yes. Turning θ from 90° to 0 takes the Raman rate from its maximum to zero and doubles the three-magnon rate. For Δ ≪ τ ≪ E_x the temperature law at θ = 0 is T⁵, while the Raman part at any other angle between 0 and 90° follows T³.